# Polarity of the Si–O bond from a Wannier centre and spread

A maximally localised Wannier function on a Si–O bond in quartz comes with two output numbers: where its centre lies and how far it spreads. This page recovers from them the bond polarity $p$ and the separation $D$ of the two hybrid centroids. An energy splitting then gives the covalent energy $V_2$ and the polar energy $V_3$.

## Data

The cell edges of α-quartz are compiled values (Sutter 2016, 298 K): $a$ = 4.9137 Å and $c$ = 5.4047 Å. All other data below were made for the exercise.

The vector from a Si nucleus to a neighbouring O nucleus has the fractional components $(f_1,f_2,f_3)$ = (0.3231, 0.0562, 0.1191). The hexagonal axes $\mathbf a_1$ and $\mathbf a_2$ enclose 120°, and $\mathbf a_3$ is perpendicular to both.

| Quantity | Value | Standard uncertainty |
|---|---|---|
| distance $r_O$ of the Wannier centre from the O nucleus | 0.47 Å | 0.01 Å |
| spread $\Omega$ of the bond function | 1.03 Å² | 0.02 Å² |
| spread $\Omega_a$ of the O hybrid alone | 0.60 Å² | 0.01 Å² |
| spread $\Omega_c$ of the Si hybrid alone | 1.80 Å² | 0.05 Å² |
| splitting $W$ between antibonding and bonding level | 16.0 eV | 0.2 eV |

The centre lies on the line between the nuclei. The five errors are taken as independent, and the cell edges and the bond vector as free of error.

## Model and conventions

The subscripts $a$ and $c$ stand for anion (O) and cation (Si). The coordinate $x$ runs along the bond from Si to O. The spread is the three-dimensional variance of one normalised orbital,

$$\Omega=\langle r^2\rangle-|\langle\mathbf r\rangle|^2 .$$

The premises are these:

1. Each bond is built from one real, normalised hybrid on each atom, $h_a$ and $h_c$. Both centroids lie on the bond axis, with $D=x_a-x_c>0$.
2. Overlap is neglected in the full sense: $\langle h_a|h_c\rangle$, $\langle h_a|\mathbf r|h_c\rangle$ and $\langle h_a|r^2|h_c\rangle$ are all set to zero. A vanishing overlap integral would not by itself remove the other two.
3. Couplings between different bonds are dropped. This is the bond-orbital limit, and the Wannier function of the calculation is identified with the bonding combination of the two hybrids.
4. Each centroid is displaced from its own nucleus towards the other atom by the same length $s$. Hence $D=d-2s$, where $d$ is the bond length, and the midpoint of the centroids coincides with the midpoint of the bond.

Premise 4 ties the model to the nuclear positions. Its influence is worked out near the end of the page.

## The bond function

Take the mean hybrid energy as zero. With $V_3=(\varepsilon_c-\varepsilon_a)/2>0$, and the signs of the hybrids chosen so that their coupling is $-V_2$ with $V_2>0$, the Hamiltonian in the order $(h_a,h_c)$ is

$$H=\begin{pmatrix}-V_3&-V_2\\-V_2&V_3\end{pmatrix}.$$

Its eigenvalues are $\mp\sqrt{V_2^2+V_3^2}$, so that $W=2\sqrt{V_2^2+V_3^2}$. Define the polarity

$$p=\frac{V_3}{\sqrt{V_2^2+V_3^2}} .$$

The lower eigenvector is then

$$b=\sqrt{w_a}\,h_a+\sqrt{w_c}\,h_c,\qquad w_a=\frac{1+p}{2},\quad w_c=\frac{1-p}{2}.$$

To check the first component, divide $Hb$ by $-\sqrt{V_2^2+V_3^2}$. This gives $p\sqrt{w_a}+\sqrt{1-p^2}\sqrt{w_c}$. Since $\sqrt{1-p^2}=2\sqrt{w_aw_c}$, the sum equals $\sqrt{w_a}\,(p+2w_c)=\sqrt{w_a}$, as required.

## Centre and spread

With the cross terms gone, the averages of $\mathbf r$ and $r^2$ over $b$ are weighted averages over the hybrids. The centre is

$$\langle x\rangle=w_ax_a+w_cx_c=\frac{x_a+x_c}{2}+\frac{pD}{2}.$$

The bond function therefore sits a distance $\delta=pD/2$ from the centroid midpoint, on the anion side. At $p=0$ it sits at the midpoint itself, which by premise 4 is the bond midpoint.

For the spread, each hybrid contributes $\langle r^2\rangle_i=\Omega_i+x_i^2$ when the origin lies on the axis. Hence

$$\Omega=w_a\Omega_a+w_c\Omega_c+w_ax_a^2+w_cx_c^2-(w_ax_a+w_cx_c)^2 .$$

The last three terms combine to $w_aw_cD^2$, which gives

$$\Omega=\frac{(1-p^2)D^2}{4}+\frac{1+p}{2}\,\Omega_a+\frac{1-p}{2}\,\Omega_c .$$

The first term is the variance of an electron shared between two separated places. The other two terms are the widths of the places themselves, weighted by occupation.

## Inverting the two formulas

The centre fixes the product $pD$ and leaves $p$ and $D$ separately open: a strongly polar bond with close centroids and a weakly polar bond with distant ones can have the same centre. The spread separates these cases.

Write $\bar\Omega=(\Omega_a+\Omega_c)/2$ and $\Delta=\Omega_c-\Omega_a$, which is positive for the data above. Insert $p=2\delta/D$ into the spread:

$$\Omega=\frac{D^2}{4}-\delta^2+\bar\Omega-\frac{\delta\Delta}{D}.$$

At fixed $\delta>0$ the derivative of the right-hand side with respect to $D$ is $D/2+\delta\Delta/D^2$. It is positive, so at most one positive $D$ fits the data.

The same monotonic growth gives two admissibility conditions:

- $p\le1$ means $D\ge2\delta$. At $D=2\delta$ the right-hand side equals $\Omega_a$, so the data must satisfy $\Omega\ge\Omega_a$.
- $s\ge0$ means $D\le d$. The data must therefore not exceed the right-hand side evaluated at $D=d$.

Multiplication by $4D$ turns the condition into a cubic equation,

$$D^3+BD=C,\qquad B=4(\bar\Omega-\delta^2-\Omega),\qquad C=4\delta\Delta .$$

To solve it for $B>0$, put $D=m-n$ with $mn=B/3$. The terms linear in $m-n$ cancel and leave $m^3-n^3=C$, while $m^3n^3=B^3/27$. With $Q=\sqrt{C^2/4+B^3/27}$ the solution is

$$D=\sqrt[3]{Q+C/2}-\sqrt[3]{Q-C/2}\,,\qquad p=\frac{2\delta}{D}.$$

## Putting in the data

**Bond length.** In the hexagonal axes

$$d^2=a^2(f_1^2+f_2^2-f_1f_2)+c^2f_3^2 ,$$

where the minus sign comes from $\mathbf a_1\cdot\mathbf a_2=-a^2/2$. This gives $d$ = 1.604 Å.

**Displacement of the centre.** The centre is $d/2-r_O$ beyond the bond midpoint, so $\delta$ = 0.3320 Å towards O.

**Admissibility.** The spread at $D=d$ would be 1.48 Å². The reading of 1.03 Å² lies between $\Omega_a$ and this bound, so the model can represent the data.

**Cubic.** The coefficients are $B$ = 0.239 Å² and $C$ = 1.59 Å³. Since $B$ is positive, the formula above applies. It yields

- $D$ = 1.10 Å,
- $p$ = 0.604,
- $s=(d-D)/2$ = 0.252 Å.

**Decomposition of the spread.** The sharing term $(1-p^2)D^2/4$ is 0.192 Å², the O hybrid contributes 0.481 Å² and the Si hybrid 0.357 Å².

## How errors carry through

Differentiate $\delta=pD/2$ and the spread formula, first at fixed hybrid spreads:

$$\begin{pmatrix}d\delta\\ d\Omega\end{pmatrix}=\begin{pmatrix}D/2&p/2\\-(pD^2+\Delta)/2&(1-p^2)D/2\end{pmatrix}\begin{pmatrix}dp\\ dD\end{pmatrix}.$$

The determinant is $(D^2+p\Delta)/4$, which is positive, so the matrix can be inverted. If the hybrid spreads are also uncertain, part of $d\Omega$ is accounted for by them, and $d\Omega$ is replaced by

$$dG=d\Omega-w_a\,d\Omega_a-w_c\,d\Omega_c .$$

The inversion gives

$$dp=\frac{2D(1-p^2)\,d\delta-2p\,dG}{D^2+p\Delta},\qquad dD=\frac{2(pD^2+\Delta)\,d\delta+2D\,dG}{D^2+p\Delta}.$$

Because $d$ is held fixed, $d\delta=-dr_O$, and the two have the same standard uncertainty.

The two limits show which reading matters. As $p\to0$ the coefficient of $dG$ in $dp$ vanishes, and the centre determines the polarity. As $p\to1$ the coefficient of $d\delta$ vanishes, and the spread determines it.

For the present data the magnitudes are:

| Source | Contribution to $u(p)$ | Contribution to $u(D)$ in Å |
|---|---|---|
| centre $r_O$ | 0.0072 | 0.0200 |
| spread $\Omega$ | 0.0125 | 0.0227 |
| O hybrid $\Omega_a$ | 0.0050 | 0.0091 |
| Si hybrid $\Omega_c$ | 0.0062 | 0.0113 |
| root of the sum of squares | 0.0165 | 0.0336 |

The spread reading is the largest source in both columns.

**Check of the linear step.** Raise $\Omega$ by its standard uncertainty and solve the cubic again. The polarity falls by 0.0122, against the linear estimate of 0.0125 in the table.

**Correlation.** The errors of $p$ and $D$ come from the same readings and are not independent. Let $u_G^2=u(\Omega)^2+w_a^2u(\Omega_a)^2+w_c^2u(\Omega_c)^2$. The covariance is

$$\mathrm{cov}(p,D)=\frac{4D(1-p^2)(pD^2+\Delta)\,u(\delta)^2-4pD\,u_G^2}{(D^2+p\Delta)^2}.$$

Here the correlation coefficient is −0.46. An error in $\Omega$ moves $p$ and $D$ in opposite directions and leaves their product unchanged. With the covariance included, the uncertainty of $pD$ comes out as $2u(\delta)$, as it must since $pD=2\delta$. If $p$ and $D$ are used together in a further formula, this covariance has to go with them.

## Covalent and polar energies

The splitting and the polarity together give

$$V_3=\frac{pW}{2},\qquad V_2=\frac{\sqrt{1-p^2}\,W}{2}.$$

The polarity was obtained without $W$, so its error is independent of that of $W$. Therefore

$$u(V_3)^2=\left(\frac{W}{2}u(p)\right)^2+\left(\frac p2u(W)\right)^2,$$

$$u(V_2)^2=\left(\frac{pW}{2\sqrt{1-p^2}}u(p)\right)^2+\left(\frac{\sqrt{1-p^2}}2u(W)\right)^2.$$

The results are $V_3$ = 4.83 ± 0.14 eV and $V_2$ = 6.38 ± 0.13 eV.

## The midpoint premise

Suppose the two hybrids are displaced from their nuclei by different lengths, $s_c$ on Si and $s_a$ on O. The centroids, measured from the Si nucleus, are then at $s_c$ and $d-s_a$, and their midpoint lies at $d/2+(s_c-s_a)/2$. The displacement that enters the model changes to

$$\delta'=\frac d2-r_O-\frac{s_c-s_a}{2}.$$

Take an assumed difference $s_c-s_a$ of 0.10 Å. Solving the cubic again with $\delta'$ gives $p$ = 0.565 and $D$ = 0.997 Å. The polarity has fallen by 0.038, which is more than its standard uncertainty of 0.016 from the readings. The error bars in this page thus hold under premise 4. If a calculation also prints the hybrid centroids, use their midpoint in place of the bond midpoint.

## Two shortcuts that fail on these data

**Unweighted hybrid spreads.** Replacing the weighted sum by the mean $\bar\Omega$ would give $D^2/4=\Omega-\bar\Omega+\delta^2$. The right-hand side is $-B/4$, which is negative here, so no real $D$ exists. The given spread lies below $\bar\Omega$ because the electron favours the compact O hybrid, and the weights carry that information.

**No sharing term.** Dropping $(1-p^2)D^2/4$ would give $p=2(\bar\Omega-\Omega)/\Delta$ = 0.283. The centre would then demand $D$ = 2.34 Å, which exceeds the bond length and contradicts $s\ge0$.

## A prediction to test the fit

Two unknowns were drawn from the centre and the spread, so, once the admissibility conditions are met, these two readings provide no further test of the model. A third quantity does. The antibonding partner, orthogonal to $b$, is

$$b^*=\sqrt{w_c}\,h_a-\sqrt{w_a}\,h_c ,$$

and the position matrix element between the two is

$$\langle b|x|b^*\rangle=\sqrt{w_aw_c}\,(x_a-x_c)=\frac{\sqrt{1-p^2}\,D}{2}.$$

Its square is the sharing term of the spread. The fitted parameters predict a magnitude of 0.438 Å. A calculation that yields a clearly different value for this pair of functions contradicts at least one of the premises or readings.

## Inferred parameters

| Parameter | Value | Standard uncertainty |
|---|---|---|
| polarity $p$ | 0.604 | 0.016 |
| centroid separation $D$ | 1.10 Å | 0.03 Å |
| inward displacement $s$ | 0.252 Å | 0.017 Å |
| polar energy $V_3$ | 4.83 eV | 0.14 eV |
| covalent energy $V_2$ | 6.38 eV | 0.13 eV |

With two electrons of opposite spin in the bond function, the O hybrid holds $2w_a=1+p$ = 1.60 electrons and the Si hybrid $1-p$ = 0.40. These are parameters of the two-hybrid model fitted to the exercise data.